\section*{Ionization potentials of semiconductor surfaces by slab–bulk alignment, with error budget}

\section{What invariance requires}

Adding a constant to the potential of a calculation shifts all its one-electron levels by that constant. An ionization potential cannot depend on such a choice. A periodic bulk calculation has no vacuum, so its valence edge $\varepsilon_v$ is meaningful relative to a mean potential $\bar V_b$ of the same calculation. A slab calculation has its own constant, which drops out of the vacuum level $V_{\rm vac}$ minus the mean potential $\bar V_s$ in the slab interior. Deep inside the slab the crystal is the bulk crystal, so the two constants may be chosen to make $\bar V_s=\bar V_b$. In that common gauge $I=V_{\rm vac}-\varepsilon_v$. Written for arbitrary constants, this is
\begin{equation}
I=\left[V_{\rm vac}-\bar V_s\right]-\left[\varepsilon_v-\bar V_b\right].
\label{align}
\end{equation}

All $V$ are potential energies of an electron, $I$ is positive, and formulas are in Hartree atomic units. The averages must have the same definition on both sides. When slab and bulk are treated in the same theory, replacing the electrostatic potential by the full local potential changes $\bar V_s$ and $\bar V_b$ equally and leaves $I$ unchanged. When two theories are mixed, as below, this cancellation fails, because the two local potentials contain different amounts of exchange, and the mean electrostatic potential is used throughout.

The scheme takes the first bracket from a semilocal slab and the second from a bulk hybrid or quasiparticle calculation. With $\Delta\varepsilon_v=\varepsilon_v^{\rm high}-\varepsilon_v^{\rm KS}$, both edges being measured from their mean potentials,
\begin{equation}
I_{\rm mix}=I_{\rm KS}-\Delta\varepsilon_v .
\label{mix}
\end{equation}
If the higher theory is itself self-consistent, its slab has its own potential step $S=V_{\rm vac}-\bar V_s$. Applying (\ref{align}) to both cases and subtracting gives
\begin{equation}
I_{\rm mix}-I_{\rm high}=S_{\rm KS}-S_{\rm high}.
\label{dipole}
\end{equation}
The mixed result is therefore the ionization potential of the higher theory when the two steps agree. Below, "surface dipole" is short for the whole step $S$. Because $S$ is measured from the mean potential, it depends on the charge density of the bulk layers as well as on the rearrangement of charge at the surface. The conditions are an insulating, neutral slab with equivalent faces, a bulk-like interior, and the same lattice geometry in slab and bulk.

\section{A model in which both sides can be computed}

The model crystal consists of layers of period $a$, with two electrons per layer and lateral cell of area $A$. The ions are Gaussian sheets of charge 2 and width $\sigma$, and the orbitals are uniform in the plane. Let $\lambda$ be the electron minus ion number per unit length and lateral cell. Poisson's equation for the electron's potential energy is $V''=-(4\pi/A)\lambda$. Since $d^2|z|/dz^2=2\delta(z)$,
\begin{equation}
V(z)=-\frac{2\pi}{A}\int|z-z'|\,\lambda(z')\,dz'.
\label{poisson}
\end{equation}
For $z\to+\infty$ the modulus is $z-z'$, and neutrality removes the term in $z$. With the dipole $p=-\int z\lambda\,dz$,
\begin{equation}
V(\pm\infty)=\mp\frac{2\pi p}{A}.
\label{vacua}
\end{equation}
A symmetric slab has $p=0$ and a single vacuum level, whereas an asymmetric one generally has two.

The local theory uses $v_x=-(3n/\pi)^{1/3}$, with $n=\lambda_e/A$ and $\lambda_e$ the electron part of $\lambda$. Correlation is omitted. The higher theory replaces a fraction $\alpha$ of $v_x$ by exchange with the screened interaction $e^{-\kappa R}/R$. Because the orbitals do not vary in the plane, the interaction is integrated over the lateral distance $\rho$. With $R^2=\rho^2+z^2$ and $\rho\,d\rho=R\,dR$,
\begin{equation}
W(z)=\frac1A\int_0^\infty\!2\pi\rho\,\frac{e^{-\kappa R}}{R}\,d\rho
=\frac{2\pi}{A}\int_{|z|}^\infty\! e^{-\kappa R}dR
=\frac{2\pi}{\kappa A}e^{-\kappa|z|}.
\end{equation}
Its Fourier transform is $(4\pi/A)/(q^2+\kappa^2)$, which is the convenient form for the periodic bulk. The exchange operator has the kernel $X(z,z')=-\gamma(z,z')W(z-z')$, where $\gamma$ is the density matrix of one spin. Orbitals uniform in the plane represent only the zero lateral wavevector. In a real crystal the density matrix also decays within the plane, which weakens the exchange, so the size of the exchange effects found here belongs to the model. The Hamiltonian is
\begin{equation}
H_\alpha=-\tfrac12\frac{d^2}{dz^2}+V+(1-\alpha)v_x+\alpha X .
\end{equation}
Evaluated with the local-theory orbitals, the first-order (one-shot) edge shift is $\alpha\langle\psi_v|X-v_x|\psi_v\rangle$, because the kinetic and electrostatic terms cancel in $H_\alpha-H_0$.

\section{Algorithm}

\begin{verbatim}
bulk:  solve local theory   -> e_v(KS)   - Vmean
       solve higher theory  -> e_v(high) - Vmean
slab:  fix the bulk lattice period; choose N layers
       start from bulk Wannier functions, one per layer
       repeat
           diagonalize H[v]; build v_out
           r = v_out - v
           v = v + (1 - f chi0)^(-1) r    (limit the step)
       until r is small
       S = V_vac - mean of V over the central period
I = S - (e_v(high) - Vmean)
vary N, outer-layer position, alpha; if affordable,
       recompute S in the higher theory
\end{verbatim}

The update follows from linearizing the residual. A change $\delta v$ alters the density by $\chi_0\delta v$ and the output potential by $f\chi_0\delta v$, where $f$ is the kernel of (\ref{poisson}) plus the local term $(1-\alpha)\,dv_x/d\lambda_e$. Requiring the new residual to vanish gives
\begin{equation}
0=r+f\chi_0\,\delta v-\delta v
\quad\Rightarrow\quad
\delta v=(1-f\chi_0)^{-1}r .
\end{equation}
For real orbitals, with a factor 2 for spin and 2 for the two equal first-order terms,
\begin{equation}
\chi_0(z,z')=4\sum_{v,c}\frac{\psi_v(z)\psi_c(z)\psi_v(z')\psi_c(z')}{\varepsilon_v-\varepsilon_c},
\end{equation}
where $v$ runs over occupied and $c$ over empty states.

\paragraph{Stability.} Plain iteration sets $v\to v_{\rm out}$ and multiplies an error by $f\chi_0$. If $j$ is an eigenvalue of $1-f\chi_0$, the factor is $1-j$, so convergence near the solution needs $0<j<2$. For 12 layers the largest eigenvalue is 12.8. Plain iteration would multiply that error component by $-11.8$ per step. Linear mixing with a fraction $\beta$ has the factor $1-\beta j$ and would need $\beta<2/12.8\approx0.16$. The screened update avoids this limit. Two details matter. The derivative $dv_x/d\lambda_e=v_x/(3\lambda_e)$ diverges as $\lambda_e^{-2/3}$ in the vacuum, so $\lambda_e$ receives a small floor there. This alters the path to the solution but not the solution. In the hybrid case the response of $X$ is left out of the matrix, and $\gamma$ must be iterated to convergence as well.

\paragraph{Cost.} With $M$ grid points, a dense diagonalization costs $O(M^3)$. Building $\chi_0$ from $N_v$ occupied and $N_c$ empty states costs $O(M^2N_vN_c)$. Four empty bands suffice in this model. Truncating the sum affects the convergence of the iteration but not the converged solution. The main saving of the scheme is that the expensive theory is applied to one bulk cell with Bloch sampling instead of to the slab.

\section{Thickness}

The interior potential and the highest slab level approach their limits differently. Near the edge a hole has $\varepsilon=\varepsilon_v-q^2/2m^*$. A standing envelope in $N$ layers satisfies $qNa+\delta(q)=\pi$, where $\delta$ collects the reflection phases. If the envelope has nodes at the surfaces as $q\to0$, then $\delta\approx s\,a\,q$ with a constant $s$. Hence $q=\pi/[(N+s)a]$, and
\begin{equation}
I_{\rm direct}(N)\simeq I+\frac{C}{(N+s)^2},\qquad C=\frac{\pi^2}{2m^*a^2}.
\label{conf}
\end{equation}
This form presumes that the highest occupied state is bulk-like. An occupied surface state in the gap would instead set the lowest removal energy, and (\ref{align}) would still describe the bulk edge.

The example takes $a=0.32$~nm, $A=0.07$~nm$^2$, $\sigma=0.065$~nm, $1/\kappa=0.13$~nm and $\alpha=0.25$. In the local theory the aligned value is 6.364~eV for every thickness from 8 to 24 layers, with a spread of about 0.1~meV. The direct values are 6.506~eV at $N=8$, 6.441~eV at $N=12$ and 6.388~eV at $N=24$.

Fitting (\ref{conf}) to $N=16,20,24$, without bulk input, gives $C=17.53$~eV, $s=3.13$ and a limit of 6.364~eV, equal to the aligned value. The bulk band curvature, estimated by finite differences between the levels of a 24-cell ring, gives $m^*\approx0.217$ electron masses and $C=16.91$~eV, 4\% below the fit. About half of this difference comes from the coarse wavevector spacing of the estimate: as the spacing shrinks, the curvature tends to $m^*\approx0.213$ and $C\approx17.2$~eV. A thickness outside the fit confirms the law: at $N=8$ it predicts an excess of $17.53/11.13^2=0.142$~eV, and the computed excess is $6.506-6.364=0.142$~eV. The slow convergence of the direct level is thus confinement and not an error of the surface dipole.

The local gap is 2.662~eV in the 24-layer slab and 2.605~eV in the bulk. Of the 0.057~eV difference, 0.024~eV is the lowering of the valence level, and the rest is a rise of the lowest empty level. Neither level lies in the bulk gap, so this surface has no gap state that could spoil the comparison.

\section{Band-edge shift and surface dipole}

Relative to the mean electrostatic potential, the valence edge lies at $-3.914$~eV in the local theory and at $-4.437$~eV in the hybrid. With the local slab step of 2.451~eV,
\begin{align}
I_{\rm KS}&=2.451+3.914\approx6.36~{\rm eV},\\
I_{\rm mix}&=2.451+4.437\approx6.89~{\rm eV}\;(0.253~{\rm Ha}).
\end{align}
The shift is $\Delta\varepsilon_v=-0.523$~eV self-consistently and $-0.535$~eV in one shot. The hybrid gap is 3.612~eV, about 1.01~eV above the local one, and roughly half of the opening belongs to the valence edge. Assigning the whole opening to the conduction band would leave $I$ too small by 0.52~eV relative to $I_{\rm mix}$, although the gap would be right.

The self-consistent hybrid slab has a smaller step, 2.298~eV, so $I_{\rm high}=2.298+4.437\approx6.73$~eV. Direct hybrid slab levels, extrapolated as before, also give 6.73~eV. The alignment therefore holds within the nonlocal theory too, and the excess of $I_{\rm mix}$ is the dipole difference (\ref{dipole}), $2.451-2.298=0.153$~eV. The hybrid raises $I$ by 0.37~eV in total: 0.52~eV from the edge, less 0.15~eV from the dipole. This division refers to the mean electrostatic potential. Because the two theories differ in their bulk densities and, more strongly, in their local exchange potentials, another reference such as the full local potential would divide the same total differently and would also change $I_{\rm mix}$, but not $I_{\rm high}$.

\section{Relaxation}

Let the right outer layer move outward by $u$, and let the dipole change by $Z^*u$. By (\ref{vacua}), $V(+\infty)-V(-\infty)$ changes by $-4\pi Z^*u/A$. The left surface is unchanged. The interior stays free of a macroscopic field, because the field outside vanishes and no net charge accumulates at the displaced surface. The whole change therefore occurs at the right face:
\begin{equation}
\frac{dI}{du}=-\frac{4\pi}{A}Z^* .
\label{relax}
\end{equation}
In a symmetric slab both outer layers move, and each face obeys this law.

The charge $Z^*$ can be found without moving an atom. In an applied field $\mathcal E$ the energy contains $-p\mathcal E$, so $dE=-F\,du-p\,d\mathcal E$, where $F$ is the force on the layer. Equality of the mixed second derivatives gives
\begin{equation}
Z^*=\frac{\partial p}{\partial u}=\frac{\partial F}{\partial\mathcal E}.
\end{equation}
Here $\mathcal E$ is the field in the vacuum, so $Z^*$ already includes the screening by the slab.

The force response gives $Z^*=-0.0005\,e$ and $dI/du=0.126$~eV/nm. Moving the layers gives 0.125~eV/nm. An inward relaxation of 0.01~nm changes $I$ by only about $-1$~meV. This insensitivity belongs to the model and should not be carried over to compounds. Its layers are all alike, and a bulk layer in such a crystal has $Z^*=0$: a rigid shift of a neutral crystal creates no dipole, and all layers share that zero sum equally. The surface layer is not bound by this argument, yet its charge also turns out to be tiny.

In a compound, cations and anions carry opposite charges. For an assumed screened charge of $0.1\,e$ on the same area, and with $e^2/4\pi\epsilon_0=1.44$~eV\,nm, (\ref{relax}) gives $4\pi\times1.44\times0.1/0.07\approx26$~eV/nm. A relaxation of 0.01~nm then moves $I$ by about 0.26~eV, and a position error of 0.002~nm by 0.05~eV. The value $0.1\,e$ is only illustrative. In the bulk of a II--VI compound the screened charge is the Born charge of about $2\,e$ divided by an electronic dielectric constant of about 5, or roughly $0.4\,e$. Surface values differ from this, and the displacements of cations and anions enter with opposite signs.

A mismatch of lattice geometry is a separate error. Making the bulk period 1\% too long, with $A$ and the slab held fixed, raises the local-theory $I$ by 0.071~eV. When the slab is relaxed, its interior must keep the geometry used for the bulk edge.

\section{Why a direct quasiparticle slab converges slowly}

A many-body slab calculation contains a further thickness effect, which the hybrid with short-ranged exchange lacks. The hole left by photoemission polarizes the slab, and this polarization differs from that of the infinite crystal. Place a unit charge at the centre of a slab of thickness $L$ and dielectric constant $\epsilon$. For lateral wavevector $k$ the potential is $(2\pi/\epsilon k)e^{-k|z|}+B\cosh kz$ inside and proportional to $e^{-k|z|}$ outside. Continuity of the potential and of the normal displacement at $z=L/2$, with $x=kL/2$, gives
\begin{equation}
kB\,(\epsilon\sinh x+\cosh x)=2\pi\left(1-\frac1\epsilon\right)e^{-x}.
\end{equation}
With $\eta=(\epsilon-1)/(\epsilon+1)$ the bracket on the left is $\frac12(\epsilon+1)e^{x}(1-\eta e^{-2x})$, so that
\begin{equation}
kB=\frac{4\pi}{\epsilon}\,\frac{\eta e^{-kL}}{1-\eta e^{-kL}} .
\end{equation}
The energy is half the induced potential at the charge:
\begin{equation}
\Delta_{\rm pol}=\frac12\int_0^\infty\frac{k\,dk}{2\pi}B
=-\frac{\ln(1-\eta)}{\epsilon L}
=\frac{1}{\epsilon L}\ln\frac{\epsilon+1}{2}.
\end{equation}
It vanishes for $\epsilon\to1$, as it must, and falls as $1/L$, more slowly than confinement. The model has $\epsilon=11.4$, both from long-wave perturbations of the bulk and from the field inside a slab. This is the response along the surface normal. If it is assumed to hold in all directions, 12 layers give $\Delta_{\rm pol}=0.060$~eV for a charge at the centre. This estimates the amount by which a directly computed $I$ would be raised; the highest slab level is spread over the thickness, so its exact shift differs somewhat. Bulk alignment avoids this term.

\section{Error budget}

For the mixed result at 12 layers the contributions within the model are:
\begin{itemize}
\item thickness: below 0.1~meV;
\item outer-layer position, $\pm0.002$~nm: 0.3~meV;
\item exchange fraction, $\pm0.05$: 0.111~eV;
\item frozen surface dipole: 0.153~eV.
\end{itemize}
Their linear sum is 0.264~eV and their quadrature sum 0.189~eV. The latter presumes independent errors. The dipole term has a known sign once the hybrid slab has been solved, and it should then be applied as a correction. The result becomes 6.73~eV. The dipole correction itself varies with the exchange fraction. If it is taken as proportional to $\alpha$, a change of 0.05 alters it by 0.03~eV, against the edge shift of 0.11~eV, which leaves an uncertainty of about 0.08~eV. If the hybrid slab is out of reach, the dipole term stays in the budget as an estimate.

These figures do not measure the accuracy of the underlying theory. Adding local correlation in the Wigner form to both slab and bulk raises the local-theory $I$ by 1.11~eV, far more than the whole budget. The correlation potential is negative in the crystal and vanishes in the vacuum, so it lowers the edge relative to the vacuum level. Convergence tests cannot reveal such an error, since it enters both sides of the alignment consistently.

\section{Relation to a real surface}

The parameters aim at the regime of a wide-gap II--VI compound such as ZnS, with a gap between 3 and 4~eV and an ionization potential between 7 and 8~eV. The model's gap of 3.6~eV falls in that range, and its ionization potential of 6.7~eV lies somewhat below. Neither is a prediction for ZnS: if the correlation shift found in the local theory is simply added, $I$ comes to about 7.8~eV. The dielectric constant of 11.4 is about twice the electronic value of ZnS, roughly 5. The model has a single light valence band with a mass near 0.21, whereas the highest slab level of ZnS follows a heavy hole whose mass depends on direction and is of order one electron mass. Since $C\propto1/m^*$, the confinement energies found above belong to the model. Real surfaces break the assumption of identical layers, which can move $I$ by some tenths of an eV through relaxation, as estimated above. They also have lateral structure and in-plane dispersion, whose effect the model cannot size. Smaller effects can be estimated. A rough spin--orbit splitting of 0.1~eV raises the edge by a third of it, lowering $I$ by 0.03~eV. A rough gap coefficient of 0.4~meV/K, applied linearly up to 300~K with half assigned to the valence edge, lowers $I$ by 0.06~eV. For a doping of $10^{17}$~cm$^{-3}$, a band bending of 0.5~eV and the model's dielectric constant, the depletion field changes the potential by 0.013~eV over an escape depth of 1~nm.

\section{Failure modes}

\begin{itemize}
\item \emph{Gap closure at the surface.} Occupations then change during the iteration and $\chi_0$ becomes large. The slab gap should be monitored.
\item \emph{Inequivalent faces.} The two vacuum levels differ by $4\pi|p|/A$, and each face needs its own step.
\item \emph{Interior not bulk-like.} A macroscopic field or non-uniform strain makes $\bar V_s$ depend on the averaging window. Comparing neighbouring periods exposes this. A uniform strain leaves all interior periods alike and escapes this test, so their geometry should also be compared with that of the bulk calculation.
\item \emph{Inconsistent references.} Different ionic potentials or definitions of the average in slab and bulk add a constant to $I$ that does not shrink with thickness.
\end{itemize}
The complete set of values is given in the numerical output.

\section*{Computed values}
\begin{verbatim}
layer period a: 0.320 nm
lateral cell area A: 0.070 nm^2
ionic sheet width sigma: 0.065 nm
exchange screening length: 0.130 nm
exact-exchange fraction: 0.25 
bulk gap, local: 2.605 eV
bulk gap, hybrid: 3.612 eV
gap of 24-layer slab, local: 2.662 eV
largest dielectric eigenvalue, 12 layers: 12.80 
valence edge - mean potential, local: -3.914 eV
valence edge - mean potential, hybrid: -4.437 eV
valence shift, self-consistent: -0.523 eV
valence shift, one-shot: -0.535 eV
conduction shift, one-shot: 0.466 eV
potential step, local, 24 layers: 2.451 eV
potential step, hybrid, 24 layers: 2.298 eV
N=8: I local aligned 6.3642 eV, direct 6.5057 eV
N=12: I local aligned 6.3643 eV, direct 6.4409 eV
N=16: I local aligned 6.3643 eV, direct 6.4123 eV
N=20: I local aligned 6.3643 eV, direct 6.3972 eV
N=24: I local aligned 6.3643 eV, direct 6.3882 eV
I local, direct extrapolated: 6.3644 eV
I local, full local potential as reference: 6.3643 eV
I hybrid, direct extrapolated: 6.7348 eV
I hybrid slab + hybrid bulk: 6.7347 eV
I local slab + hybrid bulk: 6.8875 eV
same, in hartree: 0.25311 Ha
electron affinity, local slab + hybrid bulk: 3.276 eV
C from slabs: 17.53 eV
C from bulk curvature: 16.91 eV
offset s, local: 3.13 layers
hole mass at valence edge: 0.217 electron masses
surface charge Z* from force response: -0.0005 e
dI/du from Z*: 0.126 eV/nm
dI/du direct: 0.125 eV/nm
outer-layer displacement u: -0.010 nm
change of I, recomputed: -0.0012 eV
change of I, linear law: -0.0013 eV
dielectric constant, bulk waves: 11.40 
dielectric constant, slab in field: 11.40 
budget: thickness, 12 layers: 0.0000 eV
budget: position error 0.002 nm: 0.0003 eV
budget: exchange fraction +-0.05: 0.1114 eV
budget: frozen dipole: 0.1529 eV
budget: linear sum: 0.264 eV
budget: quadrature: 0.189 eV
I error if bulk period is 1% too long: 0.071 eV
neglected: Wigner correlation, change of I: 1.108 eV
polarization energy, direct 12-layer slab: 0.060 eV
band bending inputs: 1e+17 cm^-3, 0.5 eV, 1.0 nm
neglected: bending in escape depth: 0.0126 eV
rough inputs: spin-orbit 0.1 eV, gap 0.4 meV/K, 300.0 K
neglected: spin-orbit rise of edge: 0.033 eV
neglected: thermal, half of gap change: 0.060 eV
\end{verbatim}
